# Spin-Summed Propagators, Singlet Walkers and UHF Trial States: a numerical check

```python
"""Spin-summed one-body propagators and total spin, tested on linear H4.

Result under test: B = exp(sum_pq A_pq E_pq), E_pq = sum_sigma a+_p,sigma a_q,sigma,
commutes with S^2. A closed-shell determinant (same orbital matrix phi for both
spins) therefore stays a singlet, and a UHF trial state acts on such walkers
exactly as its singlet-projected part does.
Symbols: h, eri = one- and two-electron integrals in Loewdin orbitals,
L = spin-summed factors of the interaction, tau = time step, beta = total
imaginary time, S2 = total spin squared. Hartree atomic units.
Operators are built explicitly in the 256-dimensional Fock space.
"""
from itertools import product
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)
M, n, spacing = 4, 2, 3.0

# ---------- mean-field states and integrals in an orthonormal basis ----------
mol = gto.M(atom=[["H", (0.0, 0.0, spacing * k)] for k in range(M)],
            unit="Bohr", basis="sto-6g", verbose=0)
rhf = scf.RHF(mol)
rhf.conv_tol = 1e-12
rhf.kernel()
uhf = scf.UHF(mol)
uhf.conv_tol = 1e-12
uhf.kernel(dm0=np.array([np.diag([1.0, 0, 1, 0]), np.diag([0, 1.0, 0, 1])]))
assert rhf.converged and uhf.converged
sval, svec = np.linalg.eigh(mol.intor("int1e_ovlp"))
root = (svec * np.sqrt(sval)) @ svec.T
iroot = (svec / np.sqrt(sval)) @ svec.T
h = iroot @ rhf.get_hcore() @ iroot
eri = np.einsum("abcd,ap,bq,cr,ds->pqrs", mol.intor("int2e"),
                iroot, iroot, iroot, iroot, optimize=True)
e_nuc = mol.energy_nuc()
occ = root @ rhf.mo_coeff[:, :n]
t_up = root @ uhf.mo_coeff[0][:, :n]
t_dn = root @ uhf.mo_coeff[1][:, :n]

# ---------- Fock-space operators (spin-up modes first, then spin-down) ----------
lower, parity, one = np.array([[0.0, 1], [0, 0]]), np.diag([1.0, -1]), np.eye(2)
c = []
for k in range(2 * M):
    op = np.eye(1)
    for j in range(2 * M):
        op = np.kron(op, parity if j < k else lower if j == k else one)
    c.append(op)
dim = 4 ** M
E = np.array([[c[p].T @ c[q] + c[M + p].T @ c[M + q] for q in range(M)]
              for p in range(M)])
num_up = [c[p].T @ c[p] for p in range(M)]
num_dn = [c[M + p].T @ c[M + p] for p in range(M)]
s_plus = sum(c[p].T @ c[M + p] for p in range(M))
s_z = 0.5 * (sum(num_up) - sum(num_dn))
S2 = s_plus.T @ s_plus + s_z @ (s_z + np.eye(dim))


def one_body(a):
    return np.einsum("pq,pqij->ij", a, E)


pair = np.array([[c[k] @ c[l] for l in range(2 * M)] for k in range(2 * M)])
H = e_nuc * np.eye(dim) + one_body(h)
for s1, s2 in product((0, M), repeat=2):
    for p, r in product(range(M), repeat=2):
        right = np.einsum("qs,sqij->ij", eri[p, :, r, :],
                          pair[s2:s2 + M, s1:s1 + M])
        H += 0.5 * pair[s2 + r, s1 + p].T @ right


def slater(up, dn):
    """Fock vector made by creating the columns of up and dn on the vacuum."""
    v = np.zeros(dim, dtype=complex)
    v[0] = 1.0
    for cols, shift in ((dn, M), (up, 0)):
        for i in reversed(range(cols.shape[1])):
            v = sum(cols[p, i] * (c[shift + p].T @ v) for p in range(M))
    return v


def spin_value(v):
    return (np.vdot(v, S2 @ v) / np.vdot(v, v)).real


def singlet_residual(v):
    return np.linalg.norm(S2 @ v) / np.linalg.norm(v)


# ---------- commutators ----------
def comm(a, b):
    return np.abs(a @ b - b @ a).max()


comm_sum = max(comm(E[p, q], x) for p in range(M) for q in range(M)
               for x in (S2, s_plus, s_z))
comm_diff = comm(num_up[0] - num_dn[0], S2)
assert comm_sum < 1e-12 and comm_diff > 0.1

# ---------- Thouless theorem, closed-shell, UHF and high-spin starts ----------
A = 0.3 * (rng.normal(size=(M, M)) + 1j * rng.normal(size=(M, M)))
small, big = expm(A), expm(one_body(A))
for up, dn in ((occ, occ), (t_up, t_dn)):
    assert np.allclose(big @ slater(up, dn), slater(small @ up, small @ dn),
                       atol=1e-9)
assert singlet_residual(big @ slater(occ, occ)) < 1e-10
up3 = rng.normal(size=(M, 3))
high = big @ slater(up3, up3[:, :1])
assert np.linalg.norm(S2 @ high - 2 * high) < 1e-9 * np.linalg.norm(high)

# ---------- N=4, S_z=0 sector: energies and spin content of UHF ----------
count_up, count_dn = np.diag(sum(num_up)), np.diag(sum(num_dn))
idx = np.where((np.abs(count_up - n) < 0.1) & (np.abs(count_dn - n) < 0.1))[0]
Hs, S2s, I = H[np.ix_(idx, idx)], S2[np.ix_(idx, idx)], np.eye(len(idx))
P0 = (S2s - 2 * I) @ (S2s - 6 * I) / 12
P1 = S2s @ (6 * I - S2s) / 8
P2 = S2s @ (S2s - 2 * I) / 24
rv, uv = slater(occ, occ)[idx].real, slater(t_up, t_dn)[idx].real
assert abs(rv @ Hs @ rv - rhf.e_tot) < 1e-8
assert abs(uv @ Hs @ uv - uhf.e_tot) < 1e-8
weights = [uv @ P @ uv for P in (P0, P1, P2)]
s2_uhf = n - np.sum((t_up.T @ t_dn) ** 2)
assert abs(s2_uhf - uv @ S2s @ uv) < 1e-10 and s2_uhf > 0.5
pv = P0 @ uv
e_puhf = pv @ Hs @ pv / (pv @ pv)
ener, vecs = np.linalg.eigh(Hs)
spin_of = np.einsum("ik,ij,jk->k", vecs, S2s, vecs)
k_s = np.where(np.abs(spin_of) < 1e-6)[0][0]
k_t = np.where(np.abs(spin_of - 2) < 1e-6)[0][0]
gap = ener[k_t] - ener[k_s]
assert gap > 0 and k_s == 0

# ---------- interaction as a sum of squares, and the Gaussian field average ----
lam, vec = np.linalg.eigh(eri.reshape(M * M, M * M))
L = np.array([np.sqrt(l) * vec[:, i].reshape(M, M)
              for i, l in enumerate(lam) if l > 1e-10])
K = h - 0.5 * np.einsum("prrq->pq", eri)
L_fock = [one_body(g) for g in L]
H_squares = e_nuc * np.eye(dim) + one_body(K) + 0.5 * sum(g @ g for g in L_fock)
assert np.abs(H_squares - H).max() < 1e-8
nodes, wts = np.polynomial.hermite_e.hermegauss(30)
tau_q = 0.1
average = 0
for x, w in zip(nodes, wts / np.sqrt(2 * np.pi)):
    moved = expm(1j * np.sqrt(tau_q) * x * L[-1]) @ occ
    average = average + w * slater(moved, moved)
direct = expm(-0.5 * tau_q * L_fock[-1] @ L_fock[-1]) @ slater(occ, occ)
assert np.allclose(average, direct, atol=1e-9)

# ---------- discrete fields for exp(-tau U n_up n_dn): spin versus charge ------
tau_u = 0.2
g_spin, g_charge = np.arccosh(np.exp(tau_u / 2)), np.arccos(np.exp(-tau_u / 2))
avg_spin, avg_charge, worst_charge = 0, 0, 0.0
for x in product((1, -1), repeat=M):
    x = np.array(x)
    up = np.exp(g_spin * x - tau_u / 2)[:, None] * occ
    dn = np.exp(-g_spin * x - tau_u / 2)[:, None] * occ
    v_spin = slater(up, dn)
    ph = np.exp(1j * g_charge * x - tau_u / 2)[:, None] * occ
    v_charge = slater(ph, ph) * np.prod(np.exp(tau_u / 2 - 1j * g_charge * x))
    avg_spin = avg_spin + v_spin / 2 ** M
    avg_charge = avg_charge + v_charge / 2 ** M
    worst_charge = max(worst_charge, singlet_residual(v_charge))
    if tuple(x) == (1, -1, 1, -1):
        s2_stag = spin_value(v_spin)
double_occ = np.diag(sum(a @ b for a, b in zip(num_up, num_dn)))
target = np.exp(-tau_u * double_occ) * slater(occ, occ)
assert np.allclose(avg_spin, target, atol=1e-11)
assert np.allclose(avg_charge, target, atol=1e-11)
assert worst_charge < 1e-10 and s2_stag > 1e-3
assert singlet_residual(avg_spin) < 1e-10


# ---------- determinant formulas for mixed estimators ----------
def transition(trial, phi):
    return phi @ np.linalg.inv(trial.T @ phi) @ trial.T


def overlap(up, dn):
    return np.linalg.det(t_up.T @ up) * np.linalg.det(t_dn.T @ dn)


def local_energy(up, dn):
    qu, qd = transition(t_up, up), transition(t_dn, dn)
    tot = qu + qd
    coul = np.einsum("pqrs,...rs->...pq", eri, tot, optimize=True)
    val = np.sum((h + 0.5 * coul) * tot, axis=(-2, -1))
    for q in (qu, qd):
        exch = np.einsum("pqrs,...rq->...ps", eri, q, optimize=True)
        val = val - 0.5 * np.sum(exch * q, axis=(-2, -1))
    return val + e_nuc


# ---------- unconstrained auxiliary-field run, RHF walkers, UHF trial ----------
walkers, tau, steps = 20000, 0.05, 20
beta_run = tau * steps
vbar = 2 * np.einsum("gpq,pi,qi->g", L, occ, occ)
L_shift = L - vbar[:, None, None] * np.eye(M) / (2 * n)
half = expm(-0.5 * tau * (K + np.einsum("g,gpq->pq", vbar, L)))


def advance(phi, x):
    b = 1j * np.sqrt(tau) * np.tensordot(x, L_shift, axes=1)
    phi = half @ phi
    term = phi
    for k in range(1, 10):
        term = b @ term / k
        phi = phi + term
    return half @ phi


phi = np.repeat(occ[None].astype(complex), walkers, axis=0)
u_up = np.repeat(t_up[None].astype(complex), 5, axis=0)
u_dn = np.repeat(t_dn[None].astype(complex), 5, axis=0)
for _ in range(steps):
    x = rng.normal(size=(walkers, len(L)))
    phi = advance(phi, x)
    u_up, u_dn = advance(u_up, x[:5]), advance(u_dn, x[:5])
ov, el = overlap(phi, phi), local_energy(phi, phi)
e_run = (np.sum(ov * el) / np.sum(ov)).real
spread = (ov * (el - e_run) / np.mean(ov)).real
err_run = np.std(spread) / np.sqrt(walkers)

# single walkers: spin, and UHF trial against its singlet projection
res_rhf, s2_walk, diff_trial = 0.0, [], 0.0
for i in range(5):
    full = slater(phi[i], phi[i])
    res_rhf = max(res_rhf, singlet_residual(full))
    v = full[idx]
    o_proj = pv @ v
    assert abs(o_proj - ov[i]) < 1e-9 * np.linalg.norm(v)
    diff_trial = max(diff_trial, abs(pv @ Hs @ v / o_proj - el[i]))
    q = transition(t_up, phi[i]) + transition(t_dn, phi[i])
    for g, gf in zip(L, L_fock):
        bias = pv @ (gf @ full)[idx] / o_proj
        assert abs(bias - np.sum(g * q)) < 1e-7
    wu = slater(u_up[i], u_dn[i])
    s2_walk.append(spin_value(wu))
    mixed = n - np.trace(transition(t_up, u_up[i]) @ transition(t_dn, u_dn[i]))
    assert abs(mixed - uv @ S2s @ wu[idx] / (uv @ wu[idx])) < 1e-7
    closed = n - np.trace(transition(t_up, phi[i]) @ transition(t_dn, phi[i]))
    assert abs(closed) < 1e-7
assert res_rhf < 1e-9 and diff_trial < 1e-7 and min(s2_walk) > 1e-3
w0 = slater(u_up[0], u_dn[0])[idx]
e_cont_uhf = local_energy(u_up[0], u_dn[0]).real
e_cont_proj = (pv @ Hs @ w0 / (pv @ w0)).real
assert abs(e_cont_uhf - e_cont_proj) > 1e-5


# ---------- deterministic imaginary-time propagation ----------
def mixed_values(beta, start):
    v = expm(-beta * (Hs - ener[0] * I)) @ start
    return uv @ Hs @ v / (uv @ v), uv @ S2s @ v / (uv @ v)


e_det = mixed_values(beta_run, rv)[0]
# allowance 1e-3 hartree covers the finite time step; the rest is statistical
assert err_run < 0.01 and abs(e_run - e_det) < 4 * err_run + 1e-3
table = []
for beta in (0.0, 1.0, 5.0, 20.0, 50.0, 100.0):
    er, sr = mixed_values(beta, rv)
    eu, su = mixed_values(beta, uv)
    assert abs(sr) < 1e-9
    table.append((beta, er, eu, su))
w_s, w_t = (uv @ vecs[:, k_s]) ** 2, (uv @ vecs[:, k_t]) ** 2
beta_long = 200.0
s2_long = mixed_values(beta_long, uv)[1]
s2_law = 2 * w_t / w_s * np.exp(-beta_long * gap)
assert abs(s2_long / s2_law - 1) < 1e-2
assert abs(mixed_values(beta_long, rv)[0] - ener[k_s]) < 1e-6

# ---------- output ----------
print(f"H4 chain, STO-6G, spacing = {spacing:.1f} bohr, orbitals = {M}")
print(f"Fock dimension = {dim}, N=4 S_z=0 sector dimension = {len(idx)}")
print(f"largest commutator element, E_pq with S2,S+,Sz = {comm_sum:.1e}")
print(f"largest element of [n_up-n_dn on one site, S2] = {comm_diff:.3f}")
print(f"E(RHF) = {rhf.e_tot:.6f} hartree")
print(f"E(UHF) = {uhf.e_tot:.6f} hartree")
print(f"E(singlet-projected UHF) = {e_puhf:.6f} hartree")
print(f"E(full CI, lowest singlet) = {ener[k_s]:.6f} hartree")
print(f"E(full CI, lowest triplet) = {ener[k_t]:.6f} hartree")
print(f"singlet-triplet gap = {gap:.6f} hartree = {gap * HARTREE_EV:.4f} eV")
print(f"<S2> of UHF = {s2_uhf:.5f}")
print("UHF weights S=0,1,2 = " + ", ".join(f"{w:.5f}" for w in weights))
print(f"UHF weight on lowest singlet = {w_s:.5f}, lowest triplet = {w_t:.5f}")
print("Mixed estimators with UHF trial (beta in 1/hartree, E in hartree):")
print("  beta   E, RHF start   E, UHF start   S2, UHF start")
for b, er, eu, su in table:
    print(f"{b:6.0f}   {er:12.6f}   {eu:12.6f}   {su:12.6f}")
print(f"S2, UHF start, beta={beta_long:.0f}: {s2_long:.4e}, law {s2_law:.4e}")
print(f"Field run: walkers = {walkers}, tau = {tau} 1/hartree, steps = {steps}")
print(f"number of fields per step = {len(L)}")
print(f"E mixed, field run = {e_run:.5f} +- {err_run:.5f} hartree")
print(f"E mixed, deterministic at same beta = {e_det:.5f} hartree")
print(f"largest |S2 phi|/|phi|, 5 RHF-started walkers = {res_rhf:.1e}")
print("<S2> of 5 UHF-started walkers = " + ", ".join(f"{s:.4f}" for s in s2_walk))
print(f"largest local-energy change, UHF to projected trial, "
      f"RHF-started = {diff_trial:.1e} hartree")
print(f"UHF-started walker 1, Re local energy: UHF trial = {e_cont_uhf:.5f}, "
      f"projected = {e_cont_proj:.5f} hartree")
print(f"Discrete fields, tau*U = {tau_u}: spin gamma = {g_spin:.5f}, "
      f"charge gamma = {g_charge:.5f}")
print(f"<S2> of one spin-field walker, fields +-+- = {s2_stag:.5f}")
print(f"largest |S2 phi|/|phi|, 16 charge-field walkers = {worst_charge:.1e}")
print(f"|S2 phi|/|phi| of the spin-field average = {singlet_residual(avg_spin):.1e}")
print("all good")
```

Output:

```
H4 chain, STO-6G, spacing = 3.0 bohr, orbitals = 4
Fock dimension = 256, N=4 S_z=0 sector dimension = 36
largest commutator element, E_pq with S2,S+,Sz = 0.0e+00
largest element of [n_up-n_dn on one site, S2] = 2.000
E(RHF) = -1.795555 hartree
E(UHF) = -1.933615 hartree
E(singlet-projected UHF) = -1.977683 hartree
E(full CI, lowest singlet) = -1.987911 hartree
E(full CI, lowest triplet) = -1.932666 hartree
singlet-triplet gap = 0.055245 hartree = 1.5033 eV
<S2> of UHF = 1.43249
UHF weights S=0,1,2 = 0.44340, 0.47678, 0.07982
UHF weight on lowest singlet = 0.42453, lowest triplet = 0.42947
Mixed estimators with UHF trial (beta in 1/hartree, E in hartree):
  beta   E, RHF start   E, UHF start   S2, UHF start
     0      -1.964400      -1.933615       1.432490
     1      -1.978129      -1.939458       1.348206
     5      -1.989049      -1.952746       1.069245
    20      -1.988168      -1.972984       0.517678
    50      -1.987915      -1.984584       0.120163
   100      -1.987911      -1.987689       0.008036
S2, UHF start, beta=200: 3.2178e-05, law 3.2178e-05
Field run: walkers = 20000, tau = 0.05 1/hartree, steps = 20
number of fields per step = 10
E mixed, field run = -1.97824 +- 0.00010 hartree
E mixed, deterministic at same beta = -1.97813 hartree
largest |S2 phi|/|phi|, 5 RHF-started walkers = 1.9e-16
<S2> of 5 UHF-started walkers = 1.1620, 1.1700, 1.1541, 1.1586, 1.1413
largest local-energy change, UHF to projected trial, RHF-started = 1.3e-15 hartree
UHF-started walker 1, Re local energy: UHF trial = -1.93587, projected = -1.97531 hartree
Discrete fields, tau*U = 0.2: spin gamma = 0.45470, charge gamma = 0.43980
<S2> of one spin-field walker, fields +-+- = 1.03924
largest |S2 phi|/|phi|, 16 charge-field walkers = 2.8e-16
|S2 phi|/|phi| of the spin-field average = 3.1e-16
all good
```
